# Correlation factor of adatom jumps with symmetric Markov turning

## Problem

An adatom moves on a flat crystal surface by jumps of equal length $a$. Write the $i$-th jump as $\mathbf r_i=a\,\mathbf u_i$, where $\mathbf u_i$ is a unit vector, and let $\theta_i$ be the angle through which the heading turns between jumps $i$ and $i+1$. The turning angles are drawn independently from one probability law, which is the same for every site and heading and gives left and right turns equal weight. Let $c=\langle\cos\theta\rangle$ be the mean cosine between consecutive jumps, with $-1\le c<1$. The displacement after $n$ jumps is $\mathbf R_n=\sum_{i=1}^n\mathbf r_i$, and the correlation factor is

$$f=\lim_{n\to\infty}\frac{\langle R_n^2\rangle}{n a^2}.$$

It compares the walk with one of equally many jumps in uncorrelated directions, for which $f=1$.

**(a)** Show that $f=(1+c)/(1-c)$, so that $f=\tfrac12$ for $c=-\tfrac13$. Find the correction at finite $n$.

**(b)** Is the value of $c$ enough to fix $f$ if the turning is not left-right symmetric, or if two kinds of site with different turning laws alternate?

**(c)** The sites form a honeycomb. From each site the adatom leaves by either of the two onward exits at rate $w$ each, and by the exit leading back to the previous site at rate $bw$. Find $c$, $f$ and the diffusion coefficient $D$. Which $b$ gives $c=-\tfrac13$, and how does $D$ then compare with its value at $b=1$ for the same $w$?

**(d)** Evaluate the result for a Ga-like adatom on bare GaN(0001) at 1000 K, with rough inputs: surface lattice constant 0.319 nm, onward barrier 0.40 eV and attempt frequency $10^{13}$ Hz. Estimate what fading memory, unequal site energies, hops without thermalisation and tunnelling would change.

## Solution

### (a) From one turn to the whole walk

Expanding the square of the displacement gives $n$ diagonal terms, each equal to $a^2$, and every pair of different jumps twice. There are $n-j$ pairs separated by $j$ steps, so

$$\langle R_n^2\rangle=na^2+2a^2\sum_{j=1}^{n-1}(n-j)\,C_j,\qquad C_j=\langle\mathbf u_i\cdot\mathbf u_{i+j}\rangle .$$

To find $C_j$, represent each unit vector by a complex number $u_i$ of modulus one. A turn multiplies it by a phase, $u_{i+1}=u_ie^{i\theta_i}$ (in the exponent, the factor $i$ is the imaginary unit). The scalar product of two vectors is the real part of $u_i^*u_{i+j}$, hence

$$C_j=\mathrm{Re}\,\big\langle e^{i(\theta_i+\theta_{i+1}+\dots+\theta_{i+j-1})}\big\rangle .$$

The angles are independent, so the mean of the product of phases is the product of their means. With

$$z=\langle e^{i\theta}\rangle=c+is,\qquad s=\langle\sin\theta\rangle,$$

this gives $C_j=\mathrm{Re}\,z^j$. Left-right symmetry means that $\theta$ and $-\theta$ are equally probable. Since the sine is odd, $s=0$, and therefore

$$C_j=c^j .$$

For $c=-\tfrac13$ the first three correlations are $-0.333$, $0.111$ and $-0.037$. A jump tends to oppose its predecessor, and therefore has a weaker tendency to agree with the one before that.

The remaining sum follows from counting. In the double sum below, the term $c^j$ occurs once for each $m$ from $j$ to $n-1$, which is $n-j$ times:

$$\sum_{j=1}^{n-1}(n-j)c^j=\sum_{m=1}^{n-1}\sum_{j=1}^{m}c^j=\sum_{m=1}^{n-1}\frac{c(1-c^m)}{1-c}.$$

Summing the geometric series once more,

$$\sum_{j=1}^{n-1}(n-j)c^j=\frac{c}{1-c}\left[n-1-\frac{c-c^n}{1-c}\right]=\frac{c}{1-c}\left[n-\frac{1-c^n}{1-c}\right].$$

The last form uses $1+(c-c^n)/(1-c)=(1-c^n)/(1-c)$. Inserting it into $\langle R_n^2\rangle$ and using $1+2c/(1-c)=(1+c)/(1-c)$,

$$\frac{\langle R_n^2\rangle}{na^2}=\frac{1+c}{1-c}-\frac{2c(1-c^n)}{n(1-c)^2}.$$

For $-1\le c<1$ the quantity $1-c^n$ stays bounded, so the second term vanishes as $n\to\infty$. This proves

$$f=\frac{1+c}{1-c},\qquad f\left(-\tfrac13\right)=\frac{2/3}{4/3}=\frac12 .$$

At $c=-\tfrac13$ the finite-$n$ correction is positive, with leading size

$$\frac{2/3}{n(4/3)^2}=\frac{3}{8n}.$$

For $n=8$ the full formula gives $0.5469$, still 9% above the limit. The excess is positive because the first and last jumps have neighbours on one side only, so they suffer less cancellation.

Three limits show the meaning of $f$. At $c=0$ successive jumps are uncorrelated on average and $f=1$. At $c=-1$ every jump is undone by the next: $R_n^2$ is $0$ for even $n$ and $a^2$ for odd $n$, so $f=0$. As $c\to1$ the heading persists for ever more jumps and $f$ diverges. At $c=1$ itself $\langle R_n^2\rangle=n^2a^2$, the motion is ballistic, and no finite $f$ exists.

### (b) What the mean cosine does not fix

First drop the left-right symmetry but keep independent turns. Then $C_j=\mathrm{Re}\,z^j$ with $s\neq0$. For $|z|<1$ the correlations decay geometrically, so the weights $1-j/n$ tend to one in the limit, and

$$f=1+2\,\mathrm{Re}\sum_{j=1}^{\infty}z^j=\mathrm{Re}\,\frac{1+z}{1-z}=\frac{1-|z|^2}{|1-z|^2}=\frac{1-c^2-s^2}{(1-c)^2+s^2}.$$

At fixed $c$, a nonzero $s$ lowers the numerator and raises the denominator, so handed turning reduces $f$. Take, for example, a return with probability $\tfrac59$ and a left turn of $60^\circ$ with probability $\tfrac49$. Then $c=-\tfrac59+\tfrac49\cdot\tfrac12=-\tfrac13$ as before, but $s=\tfrac49\cdot\tfrac{\sqrt3}{2}$, so $s^2=\tfrac{4}{27}$. The result is

$$f=\frac{20/27}{52/27}=\frac{5}{13}\approx0.385,$$

not $\tfrac12$. The path curls, and the curling keeps the adatom closer to its origin.

Now restore the symmetry, but let two kinds of site alternate along the path, with mean cosines $c_1$ and $c_2$. A correlation over $j$ steps is then a product of $j$ alternating factors. If the first turn is made at a site of kind 1, the correlations add up to

$$c_1+c_1c_2+c_1^2c_2+c_1^2c_2^2+\dots=\frac{c_1+c_1c_2}{1-c_1c_2},\qquad |c_1c_2|<1 .$$

Starting at kind 2 exchanges the indices. Half the jumps belong to each case, so

$$f=1+\frac{c_1+c_2+2c_1c_2}{1-c_1c_2}=\frac{(1+c_1)(1+c_2)}{1-c_1c_2}.$$

For $c_1=c_2=c$ this returns $(1+c)^2/(1-c^2)=(1+c)/(1-c)$. For $c_1=0$ and $c_2=-\tfrac23$ the average cosine is again $-\tfrac13$, yet $f=\tfrac13$. The answer to (b) is therefore no in both cases: the mean cosine fixes $f$ when the turns are independent, left-right symmetric and drawn from a single law, as assumed in (a), but not in general.

### (c) Honeycomb sites and the diffusion coefficient

Each honeycomb site has three neighbours, $120^\circ$ apart. Seen along the heading of arrival, the way back lies at $180^\circ$ and the two onward exits at $\pm60^\circ$. The return probability is the return rate divided by the total rate,

$$p_b=\frac{bw}{bw+2w}=\frac{b}{b+2}.$$

Since $\cos180^\circ=-1$ and $\cos60^\circ=\tfrac12$,

$$c=-p_b+\frac{1-p_b}{2}=\frac{1-3p_b}{2}=\frac{1-b}{b+2}.$$

Then $1+c=3/(b+2)$ and $1-c=(2b+1)/(b+2)$, so

$$f=\frac{3}{2b+1}.$$

Setting $f=\tfrac12$ gives $b=\tfrac52$ and $p_b=\tfrac59$. Three equally likely exits, $b=1$, give $c=0$ and $f=1$: the geometry of the honeycomb alone produces no correlation.

In two dimensions isotropic diffusion is defined by $\langle R^2(t)\rangle\to4Dt$; the threefold symmetry of the sites makes it isotropic here. The total jump rate $\Gamma=(b+2)w$ is the same at every site and for every heading, so the times of the jumps are independent of their directions. The result of (a) can therefore be averaged over the number of jumps, whose mean is $\Gamma t$. Its correction to $\langle R_n^2\rangle$ stays bounded and drops out at long times:

$$D=\frac{f a^2\Gamma}{4}=\frac{3a^2w}{4}\,\frac{b+2}{2b+1}.$$

At $b=1$ this is $3a^2w/4$. With $w$ held fixed, the ratio of $D$ at $b=\tfrac52$ to $D$ at $b=1$ is

$$\frac{b+2}{2b+1}=\frac{4.5}{6}=\frac34 .$$

The diffusion coefficient falls by a quarter, although $f$ falls by half. The easier return also raises the jump rate, from $3w$ to $4.5w$, and this recovers part of the loss. The factor $f=\tfrac12$ is the reduction at equal total jump rate. Even for $b\to\infty$, where $f\to0$, the ratio at fixed $w$ falls no lower than $\tfrac12$.

### (d) Numbers for a Ga-like adatom

The two kinds of threefold site on GaN(0001) form a honeycomb whose neighbour distance is the lattice constant divided by $\sqrt3$:

$$a=\frac{0.319\ \text{nm}}{\sqrt3}=0.184\ \text{nm}.$$

At 1000 K, $k_BT=0.0862$ eV, and the onward rate is

$$w=10^{13}\,e^{-0.40/0.0862}\ \text{s}^{-1}=9.64\times10^{10}\ \text{s}^{-1}.$$

A ratio $b=2.5$ requires the return barrier to be lower by $k_BT\ln2.5=0.079$ eV. This is a chosen model of a surface that has not yet relaxed around the site just vacated; it is not a computed property of GaN. On a rigid surface with thermalised hops, the three exits of a threefold symmetric site would be equivalent and $b$ would be 1.

The total rate is $\Gamma=4.5w=4.34\times10^{11}$ s$^{-1}$, and the mean residence time is $1/\Gamma=2.3$ ps. This is only about four times the 0.53 ps in which a Ga atom with speed $\sqrt{k_BT/m}$, where $m$ is its mass, covers the distance $a$. The picture of separate, thermalised hops is therefore marginal at this temperature. Within that picture,

$$D=\frac{0.5\,(0.1842\ \text{nm})^2\,(4.34\times10^{11}\ \text{s}^{-1})}{4}=1.84\times10^{9}\ \text{nm}^2/\text{s}=1.84\times10^{-5}\ \text{cm}^2/\text{s}.$$

Without memory, at the same $w$, the value would be $2.45\times10^{-5}$ cm$^2$/s. In 1 µs the root-mean-square displacement is $\sqrt{4Dt}=86$ nm.

**Fading memory.** Suppose the return preference is lost at rate $k=1/(10\ \text{ps})$ during each stay, after which all three exits have rate $w$; the lifetime is an assumption. The adatom leaves with its memory intact with probability $\Gamma/(\Gamma+k)=0.813$. Otherwise the mean cosine is zero, so $c=-0.333\times0.813=-0.271$ and $f=0.574$. The mean stay becomes

$$\frac{1}{\Gamma+k}+\frac{k}{\Gamma+k}\,\frac{1}{3w},$$

because forgetful stays end at the slower rate $3w$. Jump times and directions are now linked, but $D=fa^2/(4\times\text{mean stay})$ still holds. The number of jumps in a long time $t$ fluctuates by order $\sqrt t$, which shifts the position by order $t^{1/4}$, negligible beside $\sqrt t$. The factor $f$ rises by 15%, the jump rate falls by about 9%, and $D$ rises by 5%. A lifetime of 10 ps is long for the relaxation of a lattice. With 1 ps the same formulas give $f=0.82$, and $D$ rises by 21%. At $b=\tfrac52$, $f$ thus stays near $\tfrac12$ only if the memory lasts much longer than the typical stay; with a shorter memory, the same $f$ would need a stronger return preference.

**Unequal site energies.** Let one kind of site lie 0.10 eV higher, with the saddle energies and $b$ unchanged. All exits from it are faster by $\rho=e^{0.10/0.0862}=3.19$. The turning law, and with it $f$, is unaffected. Stays alternate between $1/\Gamma$ and $1/(\rho\Gamma)$, so $D$ is multiplied by $2\rho/(1+\rho)=1.52$. The stay on the higher site is then only $2.3/3.19=0.72$ ps, hardly longer than the 0.53 ps flight time, so this factor stretches the picture of separate hops further.

**Hops without thermalisation.** An adatom that has just crossed a saddle may still have enough energy to cross the next one, if it gives up little of it to the surface on the way. How often this happens depends on the energy loss per crossing, which is not calculated here. If, as an assumption, 10% of landings lead at once to an onward hop, then

$$c=0.1\times\tfrac12+0.9\times\left(-\tfrac13\right)=-0.25,\qquad f=\frac{0.75}{1.25}=0.60 .$$

The mean stay shrinks by the factor 0.9, and $D$ is multiplied by $(0.60/0.50)/0.9=1.33$. But no exit of a honeycomb site lies straight ahead, so the adatom may also bounce back. If 10% of landings lead at once to a return instead, then $c=-0.1+0.9\times(-\tfrac13)=-0.40$ and $f=0.43$, and $D$ is multiplied by 0.95. If both kinds occur and together make up 10% of landings, $D$ falls only when more than about 86% of these immediate hops are returns.

**Tunnelling.** Take a parabolic barrier whose curvature frequency equals the attempt frequency $\nu$, and let $u=h\nu/k_BT=0.0414/0.0862=0.48$. At energy $xk_BT$ relative to the barrier top, the transmission is $1/(1+e^{-2\pi x/u})$. Its average over the thermal flux multiplies the classical rate by

$$\int_{-\infty}^{\infty}\frac{e^{-x}\,dx}{1+e^{-2\pi x/u}}=\frac{u/2}{\sin(u/2)}=1.01 .$$

If all exits share this factor, $D$ rises by 1% and $f$ does not change. This is a generous estimate. A sinusoidal path of barrier $E=0.40$ eV and period $a$ has the curvature frequency $\sqrt{E/2m}/a\approx2.9$ THz for Ga, for which the factor is only 1.001. Quantisation of the vibration in the well, a correction of similar size, is not included.

**Beside the real surface.** The temperature is in the range used for molecular-beam epitaxy of GaN, but growth under excess gallium covers the surface with a metallic layer, which changes the sites and barriers assumed here. Any such change matters through the exponential: 0.10 eV in the onward barrier alters $w$, and $D$ with it at fixed $b$, by the factor 3.2 at this temperature. That exceeds each of the corrections above, at the sizes assumed for them, and the factor of two in $f$. The attempt frequency is about as uncertain: using the 2.9 THz of the sinusoidal path in place of $10^{13}$ Hz would lower $w$ and $D$ by a factor of about 3.5. Steps, islands and other adatoms are also left out, so the 86 nm applies to a terrace much wider than that. The value $f=\tfrac12$ follows from the assumed turning law; the absolute $D$ is an order-of-magnitude estimate.
